**Sampling error of the dipole variance in a finite run**

For a stationary, jointly Gaussian dipole with three independent, equal components and correlation exp(-|t|/τ), the relative standard error of the run average of |M|² is approximately sqrt(2τ/(3T)) when the run length T is much longer than τ. The program asserts the Gaussian pairing rule by quadrature and the finite-run formulas, with and without mean subtraction, by explicit covariance matrices. It also asserts the error law on 20,000 simulated runs of length 100τ, where the output shows 8.22% against the predicted 8.16%. A process with the same dipole correlation function but random redraws gives 11.42%, close to the predicted increase by sqrt(2), so Gaussian values at single times are not enough. Further assertions cover unequal components, discrete sampling, linear response, the cavity field and the propagation of the error to the Kirkwood factor g_K. In the worked example, with τ = 10 ps and T = 10 ns, the variance has a relative error of 2.58%, the permittivity is 41.45 with standard error 1.04, and g_K is 2.024 with standard error 0.052. A relative error of 1% in the variance would need a run of 66.7 ns.

## Program and output

```python
"""Sampling error of the dipole variance in a finite equilibrium run.

Result under test: for a jointly Gaussian dipole M(t) with three independent,
equal components and correlation exp(-|t|/tau), the run average of |M|^2 has
relative standard error sqrt(2 tau / (3 T)) when T >> tau.
Symbols: tau = correlation time of the total dipole, T = run length,
x = T/tau, G = <|M|^2>/(N mu^2) with conducting boundaries,
g_K = Kirkwood factor of rigid dipoles, eps = relative permittivity.
Reduced tests use tau = 1 and unit variance per component.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad


def square_average(x):
    """Double time average of exp(-2|t-t'|) over a run of length x."""
    return 1 / x - (1 - np.exp(-2 * x)) / (2 * x**2)


def mean_variance(x):
    """Variance of the run mean of one component."""
    return 2 / x - 2 * (1 - np.exp(-x)) / x**2


def centred_average(x):
    """Replacement for square_average when the run mean is subtracted."""
    row_square = (4 - 8 * (1 - np.exp(-x)) / x
                  + (1 - np.exp(-2 * x)) / x + 2 * np.exp(-x)) / x**2
    return square_average(x) - 2 * row_square + mean_variance(x)**2


# Gaussian pairing, from exact two-dimensional Gauss-Hermite quadrature
nodes, weights = np.polynomial.hermite_e.hermegauss(12)
weights = weights / weights.sum()
for rho in (0.2, 0.5, 0.9):
    first = nodes[:, None]
    second = rho * first + np.sqrt(1 - rho**2) * nodes[None, :]
    moment = np.sum(weights[:, None] * weights * first**2 * second**2)
    assert abs(moment - 1 - 2 * rho**2) < 1e-10

# Finite-run formulas against explicit covariance matrices
for x in (5.0, 20.0):
    size = 1000
    times = (np.arange(size) + 0.5) * x / size
    kernel = np.exp(-np.abs(times[:, None] - times[None, :]))
    row = kernel.mean(axis=1)
    centred = kernel - row[:, None] - row[None, :] + kernel.mean()
    assert abs(np.mean(kernel**2) / square_average(x) - 1) < 5e-4
    assert abs(np.mean(centred**2) / centred_average(x) - 1) < 5e-4
    assert abs(kernel.mean() / mean_variance(x) - 1) < 5e-4
x_large = 1000.0
second_order = x_large * (1 - x_large * centred_average(x_large))
assert abs(second_order - 4.5) < 0.01

# Simulated runs: Gaussian process and random-redraw process
rng = np.random.default_rng(2718)
runs, steps, dt = 20000, 1000, 0.1
x_sim = steps * dt
decay = np.exp(-dt)
lag_steps = 10


def simulate(redraw):
    dipole = rng.standard_normal((3, runs))
    start = dipole.copy()
    total = np.zeros((3, runs))
    total_square = np.zeros((3, runs))
    for k in range(steps):
        if k == lag_steps:
            linear = np.mean(start * dipole)
            square = np.mean((start**2 - 1) * (dipole**2 - 1)) / 2
        total += dipole
        total_square += dipole**2
        if redraw:
            chosen = np.flatnonzero(rng.random(runs) < 1 - decay)
            dipole[:, chosen] = rng.standard_normal((3, chosen.size))
        else:
            noise = rng.standard_normal((3, runs))
            dipole = decay * dipole + np.sqrt(1 - decay**2) * noise
    return total / steps, total_square / steps, linear, square


run_mean, run_square, lin_gauss, sq_gauss = simulate(False)
_, redraw_square, lin_redraw, sq_redraw = simulate(True)
law_sim = np.sqrt(2 / (3 * x_sim))
error_gauss = np.std(run_square.mean(axis=0))
error_redraw = np.std(redraw_square.mean(axis=0))
error_single = np.std(run_square[0])
# Tolerances cover about five sampling errors plus small finite-run terms
assert abs(error_gauss / law_sim - 1) < 0.03
assert abs(error_redraw / (np.sqrt(2) * law_sim) - 1) < 0.035
assert abs(error_single / np.sqrt(2 / x_sim) - 1) < 0.035
lag = lag_steps * dt
assert abs(lin_gauss - np.exp(-lag)) < 0.025
assert abs(lin_redraw - np.exp(-lag)) < 0.025
assert abs(sq_gauss - np.exp(-2 * lag)) < 0.06
assert abs(sq_redraw - np.exp(-lag)) < 0.06

variances = np.array([4.0, 1.0, 1.0])
error_unequal = np.std(variances @ run_square) / variances.sum()
law_unequal = np.sqrt(2 / x_sim * np.sum(variances**2)) / variances.sum()
assert abs(error_unequal / law_unequal - 1) < 0.035

bias_sim = np.mean(run_square - run_mean**2) - 1
assert abs(bias_sim + mean_variance(x_sim)) < 0.004

# Discrete sampling: explicit sum over all pairs of samples
samples = 2000
index = np.arange(samples)
for spacing in (0.2, 1.0, 3.0):
    distance = np.abs(index[:, None] - index[None, :])
    pair_sum = np.mean(np.exp(-2 * spacing * distance))
    formula = 1 / (samples * np.tanh(spacing))
    assert abs(pair_sum / formula - 1) < 3e-3

# Linear response of a Gaussian dipole component to a field
field = 0.3


def field_weight(m):
    return np.exp(-m**2 / 2 + field * m)


norm = quad(field_weight, -12, 12)[0]
response = quad(lambda m: m * field_weight(m), -12, 12)[0] / norm
assert abs(response - field) < 1e-8

# Sphere of given polarization p (in units of eps0) in a medium eps
eps_s, e_far, p, e_in, b = sp.symbols("eps E p E_in b", positive=True)
inside = sp.solve([sp.Eq(-e_in, -e_far + b),
                   sp.Eq(e_in + p, eps_s * (e_far + 2 * b))],
                  [e_in, b], dict=True)[0][e_in]
cavity = inside.subs(p, 0)
assert sp.simplify(cavity - 3 * eps_s * e_far / (2 * eps_s + 1)) == 0
matched = inside.subs(p, (eps_s - 1) * e_far)
assert sp.simplify(matched - e_far) == 0

# Worked example with round model parameters
number = 1000
mu_debye = 2.0
volume_nm3 = 30.0
temperature = 300.0
G = 3.0
tau_ps = 10.0
run_ns = 10.0
target = 0.01

debye = 1e-21 / const.c
strength = (number * (mu_debye * debye)**2
            / (3 * const.epsilon_0 * volume_nm3 * 1e-27
               * const.k * temperature))


def permittivity(g_box):
    return 1 + strength * g_box


def kirkwood(g_box):
    """Sphere in its own medium: response to the cavity field."""
    eps = permittivity(g_box)
    cavity_ratio = float(cavity.subs({eps_s: eps, e_far: 1}))
    return (eps - 1) / (strength * cavity_ratio)


eps = permittivity(G)
g_K = kirkwood(G)
assert abs(g_K - G * (2 * eps + 1) / (3 * eps)) < 1e-10
factor = 1 - (eps - 1) / (eps * (2 * eps + 1))
h = 1e-4
slope = (np.log(kirkwood(G * (1 + h))) - np.log(kirkwood(G * (1 - h))))
slope /= np.log((1 + h) / (1 - h))
assert abs(slope - factor) < 1e-6

x_run = run_ns * 1000 / tau_ps
relative = np.sqrt(2 / (3 * x_run))
relative_full = np.sqrt(2 * square_average(x_run) / 3)
relative_centred = np.sqrt(2 * centred_average(x_run) / 3)
assert abs(relative_full / relative - 1) < 1e-3
assert abs(relative_centred / relative - 1) < 5e-3
needed_ns = 2 * tau_ps / (3 * target**2) / 1000
x_needed = needed_ns * 1000 / tau_ps
assert abs(np.sqrt(2 * square_average(x_needed) / 3) / target - 1) < 1e-3
component_rms = np.sqrt(number * mu_debye**2 * G / 3)

print("SIMULATED TEST RUNS (tau = 1)")
print(f"number of runs: {runs}")
print(f"run length T/tau: {x_sim:.0f}")
print(f"sample spacing / tau: {dt:.1f}")
print(f"law sqrt(2 tau/(3T)): {100 * law_sim:.2f} %")
print(f"simulated error, Gaussian process: {100 * error_gauss:.2f} %")
print(f"simulated error, redraw process: {100 * error_redraw:.2f} %")
print(f"simulated error, one component: {100 * error_single:.2f} %")
print(f"law, one component: {100 * np.sqrt(2 / x_sim):.2f} %")
print(f"simulated error, variances 4:1:1: {100 * error_unequal:.2f} %")
print(f"law, variances 4:1:1: {100 * law_unequal:.2f} %")
print(f"simulated bias, mean subtracted: {100 * bias_sim:.2f} %")
print(f"formula bias: {-100 * mean_variance(x_sim):.2f} %")
print(f"dipole correlation at lag tau, Gaussian: {lin_gauss:.3f}")
print(f"dipole correlation at lag tau, redraw: {lin_redraw:.3f}")
print(f"square correlation at lag tau, Gaussian: {sq_gauss:.3f}")
print(f"square correlation at lag tau, redraw: {sq_redraw:.3f}")
print("FINITE-RUN ERROR DIVIDED BY THE LAW")
for x in (10.0, 100.0, 1000.0):
    known = np.sqrt(x * square_average(x))
    subtracted = np.sqrt(x * centred_average(x))
    print(f"T/tau = {x:.0f}: zero mean known {known:.4f}, "
          f"run mean subtracted {subtracted:.4f}")
print("WORKED EXAMPLE")
print(f"number of dipoles N: {number}")
print(f"molecular dipole mu: {mu_debye:.1f} D")
print(f"volume V: {volume_nm3:.1f} nm^3")
print(f"temperature: {temperature:.0f} K")
print(f"box factor G: {G:.2f}")
print(f"correlation time tau: {tau_ps:.1f} ps")
print(f"run length T: {run_ns:.1f} ns")
print(f"T/tau: {x_run:.0f}")
print(f"rms dipole per component: {component_rms:.1f} D")
print(f"(eps-1)/G: {strength:.3f}")
print(f"relative permittivity eps: {eps:.2f}")
print(f"Kirkwood factor g_K: {g_K:.3f}")
print(f"relative error of variance: {100 * relative:.2f} %")
print(f"standard error of eps: {(eps - 1) * relative:.2f}")
print(f"standard error of G: {G * relative:.3f}")
print(f"error factor from G to g_K: {factor:.4f}")
print(f"standard error of g_K: {g_K * factor * relative:.3f}")
print(f"bias if run mean subtracted: {-100 * mean_variance(x_run):.2f} %")
print(f"error ratio, sampling every tau: {np.sqrt(1 / np.tanh(1)):.3f}")
print(f"target relative error: {100 * target:.1f} %")
print(f"run length for target: {needed_ns:.1f} ns")
print("every check passed")
```

Output:

```
SIMULATED TEST RUNS (tau = 1)
number of runs: 20000
run length T/tau: 100
sample spacing / tau: 0.1
law sqrt(2 tau/(3T)): 8.16 %
simulated error, Gaussian process: 8.22 %
simulated error, redraw process: 11.42 %
simulated error, one component: 14.08 %
law, one component: 14.14 %
simulated error, variances 4:1:1: 10.01 %
law, variances 4:1:1: 10.00 %
simulated bias, mean subtracted: -2.01 %
formula bias: -1.98 %
dipole correlation at lag tau, Gaussian: 0.368
dipole correlation at lag tau, redraw: 0.377
square correlation at lag tau, Gaussian: 0.137
square correlation at lag tau, redraw: 0.388
FINITE-RUN ERROR DIVIDED BY THE LAW
T/tau = 10: zero mean known 0.9747, run mean subtracted 0.7836
T/tau = 100: zero mean known 0.9975, run mean subtracted 0.9775
T/tau = 1000: zero mean known 0.9997, run mean subtracted 0.9978
WORKED EXAMPLE
number of dipoles N: 1000
molecular dipole mu: 2.0 D
volume V: 30.0 nm^3
temperature: 300 K
box factor G: 3.00
correlation time tau: 10.0 ps
run length T: 10.0 ns
T/tau: 1000
rms dipole per component: 63.2 D
(eps-1)/G: 13.484
relative permittivity eps: 41.45
Kirkwood factor g_K: 2.024
relative error of variance: 2.58 %
standard error of eps: 1.04
standard error of G: 0.077
error factor from G to g_K: 0.9884
standard error of g_K: 0.052
bias if run mean subtracted: -0.20 %
error ratio, sampling every tau: 1.146
target relative error: 1.0 %
run length for target: 66.7 ns
every check passed
```
